# Why opposite-azimuth rocking curves cancel small epilayer tilt: a program that tests the result

```python
"""
Result under test: in a symmetric rocking curve the layer-substrate separation is
    S(phi) = (theta_l - theta_s) + tau*cos(phi + alpha) + second order,
so the mean of S at phi and phi + 180 degrees is theta_l - theta_s, apart from
    (tan(theta_l)*n_ly**2 - tan(theta_s)*n_sy**2)/2.
theta_l, theta_s: Bragg angles of layer and substrate; tau: tilt of the layer
normal from the substrate normal; alpha: direction of that tilt in the sample;
phi: azimuth; n_ly, n_sy: components of the normals along the omega axis.
Peaks are found from elastic scattering |k + G| = |k| with explicit rotations.
Lengths in nm, angles in radians inside the program.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial.transform import Rotation

ARCSEC = np.pi / (180 * 3600)
DEG = np.pi / 180

# Rough, round parameters: dilute InGaAs layer on GaAs, 004 reflection
wavelength = 0.154
a_substrate = 0.565
mismatch = 2.0e-3
thickness = 500.0
tau = 60 * ARCSEC
alpha = 20 * DEG
offset = 0.3 * DEG
offset_direction = 50 * DEG

d_s = a_substrate / 4
d_l = d_s * (1 + mismatch)
K = 2 * np.pi / wavelength
k_in = np.array([K, 0.0, 0.0])


def bragg(d):
    return np.arcsin(wavelength / (2 * d))


def unit_normal(tilt, direction):
    return np.array([np.sin(tilt) * np.cos(direction),
                     np.sin(tilt) * np.sin(direction), np.cos(tilt)])


def lab_G(d, normal, azimuth, omega):
    turned = Rotation.from_euler('z', azimuth).apply(normal)
    return 2 * np.pi / d * Rotation.from_euler('y', -omega).apply(turned)


def peak(d, normal, azimuth):
    """Rotation angle omega at which scattering is elastic."""
    def defect(omega):
        return np.linalg.norm(k_in + lab_G(d, normal, azimuth, omega)) - K
    return brentq(defect, 0.3, 0.9, xtol=1e-14)


theta_s, theta_l = bragg(d_s), bragg(d_l)
true_difference = theta_l - theta_s
n_s = unit_normal(offset, offset_direction)
tilt_axis = np.array([-np.sin(alpha), np.cos(alpha), 0.0])
n_l = Rotation.from_rotvec(tau * tilt_axis).apply(n_s)


def separation(azimuth):
    return peak(d_l, n_l, azimuth) - peak(d_s, n_s, azimuth)


def pair_mean(azimuth, turn=np.pi):
    return (separation(azimuth) + separation(azimuth + turn)) / 2


def inferred_mismatch(S):
    return np.sin(theta_s) / np.sin(theta_s + S) - 1


# Closed form of the peak position, and exact reversal of its lean term, for large tilts
rng = np.random.default_rng(4)
for _ in range(20):
    t, psi = rng.uniform(0, 5 * DEG), rng.uniform(0, 2 * np.pi)
    lean = np.arctan(np.tan(t) * np.cos(psi))
    N = np.sqrt(1 - (np.sin(t) * np.sin(psi))**2)
    first = peak(d_l, unit_normal(t, 0), psi)
    second = peak(d_l, unit_normal(t, 0), psi + np.pi)
    assert abs(first - lean - np.arcsin(np.sin(theta_l) / N)) < 1e-11
    assert abs((first - second) / 2 - lean) < 1e-11

# Tilt in the diffraction plane cancels; tilt out of it leaves a square law
def single_residue(t, psi):
    n = unit_normal(t, 0)
    return (peak(d_l, n, psi) + peak(d_l, n, psi + np.pi)) / 2 - theta_l

assert abs(single_residue(5 * DEG, 0.0)) < 1e-11
ratio = single_residue(1 * DEG, np.pi / 2) / single_residue(0.5 * DEG, np.pi / 2)
assert abs(ratio - 4) < 0.01

# First-order law and second-order residue over a full turn
azimuths = np.arange(0, 360, 10) * DEG
S_all = np.array([separation(p) for p in azimuths])
law = true_difference + tau * np.cos(azimuths + alpha)
law_error = np.max(np.abs(S_all - law))
assert law_error < 0.3 * ARCSEC   # neglected squares are about 0.2 arcsec
residues = []
for p in azimuths[:18]:
    residue = pair_mean(p) - true_difference
    y_l = Rotation.from_euler('z', p).apply(n_l)[1]
    y_s = Rotation.from_euler('z', p).apply(n_s)[1]
    predicted = (np.tan(theta_l) * y_l**2 - np.tan(theta_s) * y_s**2) / 2
    assert abs(residue - predicted) < 1e-3 * ARCSEC
    residues.append(residue)
worst_residue = np.max(np.abs(residues))

# Four scans of the worked example
S0, S90, S180, S270 = [separation(x * DEG) for x in (0, 90, 180, 270)]
mean_0, mean_90 = (S0 + S180) / 2, (S90 + S270) / 2
half_0, half_90 = (S0 - S180) / 2, (S90 - S270) / 2
tau_found = np.hypot(half_0, half_90)
alpha_found = np.arctan2(-half_90, half_0)
assert abs(tau_found - tau) < 0.01 * ARCSEC
assert abs(alpha_found - alpha) < 0.01 * DEG
assert abs(inferred_mismatch(mean_0) - mismatch) < 2e-6
assert abs(-true_difference / np.tan(theta_s) / mismatch - 1) < 0.01
wrong_pair_error = (S0 + S90) / 2 - true_difference
assert abs(wrong_pair_error) > 10 * ARCSEC

# Half turn missed by one degree
slip = 1 * DEG
slip_error = pair_mean(90 * DEG, np.pi + slip) - pair_mean(90 * DEG)
assert abs(slip_error - tau * slip * np.sin(90 * DEG + alpha) / 2) < 0.01 * ARCSEC
slip_bound = tau * slip / 2

# Refraction: Snell's law at the surface and Bragg's law inside the crystal
r_e = constants.physical_constants['classical electron radius'][0] * 1e9
electron_density = 4 * (31 + 33) / a_substrate**3
delta = r_e * wavelength**2 * electron_density / (2 * np.pi)


def refraction_shift(d, decrement):
    index = 1 - decrement
    inside = np.arcsin(wavelength / index / (2 * d))
    return np.arccos(index * np.cos(inside)) - bragg(d)


shift_s = refraction_shift(d_s, delta)
shift_difference = refraction_shift(d_l, 1.01 * delta) - shift_s
assert abs(shift_s / (2 * delta / np.sin(2 * theta_s)) - 1) < 1e-3

# Drift of one kelvin between the two peaks, rough expansion coefficient
expansion = 6e-6
drift = bragg(d_s * (1 + expansion)) - theta_s
assert abs(drift / (-expansion * np.tan(theta_s)) - 1) < 1e-3

# Finite layer: explicit sum over planes, single scattering, no tilt or defects,
# abrupt interface with the layer planes in phase with the substrate
planes = np.arange(1, round(thickness / d_l) + 1)


def layer_amplitude(omega):
    return np.sum(np.exp(2j * K * np.sin(omega) * d_l * planes))


def half_height(omega):
    return abs(layer_amplitude(omega))**2 / len(planes)**2 - 0.5


width_formula = 0.886 * wavelength / (2 * thickness * np.cos(theta_l))
width = (brentq(half_height, theta_l, theta_l + width_formula)
         - brentq(half_height, theta_l - width_formula, theta_l))
assert abs(width / width_formula - 1) < 0.01


def minus_intensity(omega):
    substrate = 1 / (1 - np.exp(-2j * K * np.sin(omega) * d_s))
    return -abs(substrate + layer_amplitude(omega))**2 / len(planes)**2


found = minimize_scalar(minus_intensity, method='bounded',
                        bounds=(theta_l - width / 2, theta_l + width / 2),
                        options={'xatol': 1e-11})
pull = found.x - theta_l
assert abs(pull) < 0.01 * abs(true_difference)

# Largest departure of the diffracted substrate beam from the diffraction plane
side_azimuth = np.pi / 2 - offset_direction
omega_side = peak(d_s, n_s, side_azimuth)
k_out = k_in + lab_G(d_s, n_s, side_azimuth, omega_side)
side_angle = np.arcsin(k_out[1] / K)
assert abs(side_angle / (2 * np.sin(theta_s) * offset) - 1) < 1e-3


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("wavelength", wavelength, "nm", 3)
show("substrate lattice parameter", a_substrate, "nm", 3)
show("substrate 004 plane spacing", d_s, "nm", 5)
show("layer 004 plane spacing", d_l, "nm", 5)
show("true perpendicular mismatch", 100 * mismatch, "percent", 4)
show("layer thickness", thickness, "nm", 0)
show("layer tilt tau", tau / ARCSEC, "arcsec")
show("tilt direction alpha", alpha / DEG, "deg")
show("wafer offset from phi axis", offset / DEG, "deg")
show("wafer offset direction", offset_direction / DEG, "deg")
show("substrate Bragg angle", theta_s / DEG, "deg", 4)
show("layer Bragg angle", theta_l / DEG, "deg", 4)
show("true Bragg-angle difference", true_difference / ARCSEC, "arcsec")
for name, S in (("0", S0), ("90", S90), ("180", S180), ("270", S270)):
    show(f"separation at azimuth {name} deg", S / ARCSEC, "arcsec")
    show(f"  mismatch inferred from it", 100 * inferred_mismatch(S), "percent", 4)
show("mean of 0 and 180 deg", mean_0 / ARCSEC, "arcsec")
show("mean of 90 and 270 deg", mean_90 / ARCSEC, "arcsec")
show("mismatch from 0/180 mean", 100 * inferred_mismatch(mean_0), "percent", 4)
show("half-difference 0/180", half_0 / ARCSEC, "arcsec")
show("half-difference 90/270", half_90 / ARCSEC, "arcsec")
show("recovered tilt", tau_found / ARCSEC, "arcsec")
show("recovered tilt direction", alpha_found / DEG, "deg")
show("error of mean of 0 and 90 deg", wrong_pair_error / ARCSEC, "arcsec")
show("largest error of first-order law", law_error / ARCSEC, "arcsec", 3)
show("residue of 0/180 mean", (mean_0 - true_difference) / ARCSEC, "arcsec", 3)
show("residue of 90/270 mean", (mean_90 - true_difference) / ARCSEC, "arcsec", 3)
show("largest residue, any pair", worst_residue / ARCSEC, "arcsec", 3)
show("residue ratio when tilt doubles", ratio, "(no unit)", 4)
show("largest error, half turn off by 1 deg", slip_bound / ARCSEC, "arcsec")
print(f"refractive decrement delta: {delta:.3e} (no unit)")
show("refraction shift of substrate peak", shift_s / ARCSEC, "arcsec")
show("refraction effect on separation", shift_difference / ARCSEC, "arcsec", 3)
print(f"rough thermal expansion coefficient: {expansion:.1e} 1/K")
show("peak drift for 1 K", drift / ARCSEC, "arcsec")
show("layer peak full width at half maximum, no defects or tilt", width / ARCSEC, "arcsec")
show("interference pull on layer peak, coherent untilted layer", pull / ARCSEC, "arcsec")
show("in-plane angle between exit beams", 2 * abs(true_difference) / DEG, "deg", 3)
show("largest out-of-plane exit angle", side_angle / DEG, "deg", 3)
print("all assertions hold")
```

Running it gives:

```
wavelength: 0.154 nm
substrate lattice parameter: 0.565 nm
substrate 004 plane spacing: 0.14125 nm
layer 004 plane spacing: 0.14153 nm
true perpendicular mismatch: 0.2000 percent
layer thickness: 500 nm
layer tilt tau: 60.00 arcsec
tilt direction alpha: 20.00 deg
wafer offset from phi axis: 0.30 deg
wafer offset direction: 50.00 deg
substrate Bragg angle: 33.0337 deg
layer Bragg angle: 32.9594 deg
true Bragg-angle difference: -267.60 arcsec
separation at azimuth 0 deg: -211.16 arcsec
  mismatch inferred from it: 0.1577 percent
separation at azimuth 90 deg: -287.99 arcsec
  mismatch inferred from it: 0.2153 percent
separation at azimuth 180 deg: -323.93 arcsec
  mismatch inferred from it: 0.2422 percent
separation at azimuth 270 deg: -246.95 arcsec
  mismatch inferred from it: 0.1845 percent
mean of 0 and 180 deg: -267.55 arcsec
mean of 90 and 270 deg: -267.47 arcsec
mismatch from 0/180 mean: 0.2000 percent
half-difference 0/180: 56.38 arcsec
half-difference 90/270: -20.52 arcsec
recovered tilt: 60.00 arcsec
recovered tilt direction: 20.00 deg
error of mean of 0 and 90 deg: 18.02 arcsec
largest error of first-order law: 0.190 arcsec
residue of 0/180 mean: 0.051 arcsec
residue of 90/270 mean: 0.126 arcsec
largest residue, any pair: 0.189 arcsec
residue ratio when tilt doubles: 4.0005 (no unit)
largest error, half turn off by 1 deg: 0.52 arcsec
refractive decrement delta: 1.510e-05 (no unit)
refraction shift of substrate peak: 6.81 arcsec
refraction effect on separation: 0.076 arcsec
rough thermal expansion coefficient: 6.0e-06 1/K
peak drift for 1 K: -0.80 arcsec
layer peak full width at half maximum, no defects or tilt: 33.54 arcsec
interference pull on layer peak, coherent untilted layer: 0.82 arcsec
in-plane angle between exit beams: 0.149 deg
largest out-of-plane exit angle: 0.327 deg
all assertions hold
```
